# Choosing the Residence Time in Wavepacket Calculations of Si–H Dissociation: test program

```python
# Result under test: a hydrogen atom starts in the lowest level of a Morse
# potential Vg = D[(1-exp(-a x))^2-1], moves for a residence time tau on the
# repulsive potential Ve = A exp(-b x), and returns suddenly to Vg.
# Dissociation probability: P = 1 - sum over bound n of |<n|psi(tau)>|^2.
# x: bond stretch (nm); D, A: energies (eV); a, b: inverse lengths (1/nm);
# time in fs; mass in eV fs^2/nm^2. State vectors include sqrt(grid spacing).
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.integrate import quad, simpson, solve_ivp
from scipy.special import eval_genlaguerre, gammaln

HBAR = const.hbar / const.e * 1e15
MASS_UNIT = 1e12 / const.e
M_H = (const.m_p + const.m_e) * MASS_UNIT
D, a, A, b, TAU = 3.0, 17.0, 4.0, 17.0, 3.5
DT = 0.01
X_LEFT, LENGTH = -0.10, 2.304


def make_grid(points):
    return X_LEFT + LENGTH / points * np.arange(points)


def morse(x, depth=D, inv_len=a):
    return depth * ((1 - np.exp(-inv_len * x))**2 - 1)


def morse_levels(x, depth=D, inv_len=a, mass=M_H):
    lam = np.sqrt(2 * mass * depth) / (inv_len * HBAR)
    count = int(np.ceil(lam - 0.5))
    log_z = np.log(2 * lam) - inv_len * x
    z = np.exp(log_z)
    energies, vectors = [], []
    for n in range(count):
        s = lam - n - 0.5
        log_norm = 0.5 * (np.log(2 * s * inv_len) + gammaln(n + 1)
                          - gammaln(2 * lam - n))
        vectors.append(np.exp(log_norm + s * log_z - z / 2)
                       * eval_genlaguerre(n, 2 * s, z))
        energies.append(-(HBAR * inv_len * s)**2 / (2 * mass))
    return np.array(energies), np.array(vectors) * np.sqrt(x[1] - x[0])


def propagate(state, potential, x, dt, steps, mass=M_H):
    k = 2 * np.pi * np.fft.fftfreq(len(x), x[1] - x[0])
    kinetic = np.exp(-1j * HBAR * k**2 * dt / (2 * mass))
    half = np.exp(-1j * potential * dt / (2 * HBAR))
    full = half**2
    psi = state * half
    for _ in range(steps):
        psi = ifft(kinetic * fft(psi)) * full
    return psi / half


def unbound_part(state, levels):
    return 1 - np.sum(np.abs(levels @ state)**2)


def p_break(depth=D, inv_len=a, height=A, mass=M_H, field=0.0,
            start=0, points=768, dt=DT):
    grid = make_grid(points)
    levels = morse_levels(grid, depth, inv_len, mass)[1]
    potential = height * np.exp(-b * grid) - field * grid
    psi = propagate(levels[start], potential, grid, dt,
                    int(round(TAU / dt)), mass)
    return unbound_part(psi, levels)


x = make_grid(768)
dx = x[1] - x[0]
vg, ve = morse(x), A * np.exp(-b * x)
level_e, levels = morse_levels(x)
n_bound = len(level_e)
ground = levels[0]

# Bound levels against an independent sinc-basis matrix diagonalization.
index = np.arange(len(x))
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
t_matrix = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
t_matrix = t_matrix * (1 - 2 * (np.abs(diff) % 2))
t_matrix = t_matrix * HBAR**2 / (2 * M_H * dx**2)
h_ground = t_matrix + np.diag(vg)
eg, ug = np.linalg.eigh(h_ground)
ee, ue = np.linalg.eigh(t_matrix + np.diag(ve))
level_error = np.max(np.abs(eg[:n_bound] - level_e))
assert np.sum(eg < 0) == n_bound
assert level_error < 1e-6
assert np.max(np.abs(levels @ levels.T - np.eye(n_bound))) < 1e-7


def exact_evolve(state, time):
    return ue @ (np.exp(-1j * ee * time / HBAR) * (ue.T @ state))


# Split-step result against evolution by diagonalization.
psi = propagate(ground, ve, x, DT, int(round(TAU / DT)))
p_main = unbound_part(psi, levels)
psi_exact = exact_evolve(ground, TAU)
weights = np.abs(ug.T @ psi_exact)**2
p_continuum = np.sum(weights[eg > 0])
assert abs(p_main - p_continuum) < 5e-5
err_coarse = p_break(dt=0.1) - p_continuum
err_fine = p_break(dt=0.05) - p_continuum
dt_ratio = err_coarse / err_fine
assert 3.6 < dt_ratio < 4.4
dt_shift = p_break(dt=DT / 2) - p_main
grid_shift = p_break(points=1024) - p_main
assert abs(dt_shift) < 5e-5 and abs(grid_shift) < 1e-6

# Norm that survives a distant absorber after return must be the bound part.
# Very slow atoms have not reached the absorber yet: hence the 0.002 tolerance.
absorber = 0.5 * (np.clip(x - 1.0, 0, None) / (x[-1] - 1.0))**2
T_WAIT = 1500.0
late = propagate(psi, vg - 1j * absorber, x, 0.05, int(T_WAIT / 0.05))
survivor = np.sum(np.abs(late)**2)
assert abs(survivor - (1 - p_main)) < 2e-3

# Energy gain from conservation on Ve, and its short-time law.
w = ve - vg
w_slope = (-b * ve - 2 * D * a * np.exp(-a * x) * (1 - np.exp(-a * x)))
slope_sq = np.sum(w_slope**2 * ground**2)


def mean_hg(state):
    return np.real(np.vdot(state, h_ground @ state))


gain = mean_hg(psi_exact) - level_e[0]
gain_identity = np.sum(w * (ground**2 - np.abs(psi)**2))
assert abs(gain - gain_identity) < 1e-4
t_short = 0.1
gain_short = mean_hg(exact_evolve(ground, t_short)) - level_e[0]
law_short = slope_sq * t_short**2 / (2 * M_H)
assert abs(gain_short / law_short - 1) < 5e-3

# Classical threshold: closed form against Newton's equation.
s_c = (A + 2 * D - np.sqrt(A**2 + 4 * D**2)) / (2 * D)
gamma = b * np.sqrt(A / (2 * M_H))
t_c = np.arccosh(1 / np.sqrt(s_c)) / gamma
x_c = -np.log(s_c) / b


def return_energy(t, y):
    return M_H * y[1]**2 / 2 + morse(y[0])


return_energy.terminal = True
newton = solve_ivp(lambda t, y: [y[1], b * A * np.exp(-b * y[0]) / M_H],
                   (0, 20), [0.0, 0.0], events=return_energy,
                   rtol=1e-10, atol=1e-12, max_step=0.1)
assert abs(newton.t_events[0][0] - t_c) < 1e-5
assert abs(newton.y_events[0][0][0] - x_c) < 1e-6

# Probability as a function of residence time and its exponential averages.
times = np.arange(401) * 0.1
curve, moving = [unbound_part(ground, levels)], ground
for _ in times[1:]:
    moving = propagate(moving, ve, x, DT, 10)
    curve.append(unbound_part(moving, levels))
curve = np.array(curve)
t_half = np.interp(0.5, curve[10:81], times[10:81])
assert abs(t_half / t_c - 1) < 0.10


def lifetime_average(mean):
    body = simpson(np.exp(-times / mean) * curve, x=times) / mean
    return body + np.exp(-times[-1] / mean) * curve[-1]


avg_same, avg_one = lifetime_average(TAU), lifetime_average(1.0)
assert abs(avg_same / np.exp(-t_c / TAU) - 1) < 0.10
p_one = np.sum(np.abs(ug.T @ exact_evolve(ground, 1.0))[eg > 0]**2)

# Classical ensemble with the quantum position and momentum variances.
x_mean = np.sum(x * ground**2)
x_sd = np.sqrt(np.sum((x - x_mean)**2 * ground**2))
p_sd = np.sqrt(2 * M_H * (level_e[0] - np.sum(vg * ground**2)))
u = np.linspace(-5, 5, 201)
gauss = np.exp(-u**2 / 2)
gauss /= gauss.sum()
pos, vel = np.meshgrid(x_mean + x_sd * u, p_sd * u / M_H, indexing="ij")
step = 0.02
for _ in range(int(round(TAU / step))):
    vel = vel + step / 2 * b * A * np.exp(-b * pos) / M_H
    pos = pos + step * vel
    vel = vel + step / 2 * b * A * np.exp(-b * pos) / M_H
free = M_H * vel**2 / 2 + morse(pos) > 0
p_classical = gauss @ free @ gauss
# Gaussian replacement of the Morse level limits the agreement.
assert abs(p_classical - p_main) < 0.03

# State at return and released atoms.
x_return = np.sum(x * np.abs(psi)**2)
p_far = np.sum(np.abs(psi[x > 0.1])**2)
released_e = np.sum((weights * eg)[eg > 0]) / p_continuum
populations = np.abs(levels @ psi)**2
top_five = populations[-5:].sum()

# Sizes of neglected effects, all at the same residence time.
D_LOW, FIELD_MV_CM, TEMP, T_RELAX = 2.6, 5.0, 400.0, 1000.0
p_low_d = p_break(depth=D_LOW, inv_len=a * np.sqrt(D / D_LOW))
p_soft, p_hard = p_break(height=0.8 * A), p_break(height=1.2 * A)
m_si = 28 * const.atomic_mass * MASS_UNIT
p_recoil = p_break(mass=M_H * m_si / (M_H + m_si))
p_field = p_break(field=FIELD_MV_CM * 0.1)
kt = const.k * TEMP / const.e
boltz = np.exp(-(level_e[:4] - level_e[0]) / kt)
p_start = np.array([p_break(start=n) for n in range(4)])
p_thermal = boltz @ p_start / boltz.sum()
t_exit = quad(lambda q: np.sqrt(M_H / (2 * (released_e - morse(q)))),
              x_return, 0.3)[0]
e_loss = (D + released_e) * t_exit / T_RELAX
p_relax = np.sum(weights[eg > e_loss])

print(f"Hydrogen mass: {M_H / MASS_UNIT:.4e} kg")
print(f"Morse depth D: {D:.1f} eV; a = b: {a:.1f} 1/nm")
print(f"Repulsion A: {A:.1f} eV; residence time: {TAU:.1f} fs")
print(f"Harmonic quantum: {HBAR * a * np.sqrt(2 * D / M_H):.4f} eV")
print(f"Level 0 energy: {level_e[0]:.4f} eV")
print(f"0-1 transition: {level_e[1] - level_e[0]:.4f} eV")
print(f"Parameter lambda: {np.sqrt(2 * M_H * D) / (a * HBAR):.3f}")
print(f"Bound levels: {n_bound}; highest: {level_e[-1]:.5f} eV")
print(f"Largest level error vs matrix: {level_error:.1e} eV")
print(f"Grid spacing: {dx:.4f} nm; time step: {DT:.3f} fs")
print(f"P by bound projection: {p_main:.5f}")
print(f"P by continuum sum: {p_continuum:.5f}")
print(f"Error ratio, dt 0.1 to 0.05 fs: {dt_ratio:.3f}")
print(f"P shift, half time step: {dt_shift:.1e}")
print(f"P shift, finer grid (1024 points): {grid_shift:.1e}")
print(f"Bound probability 1-P: {1 - p_main:.5f}")
print(f"Norm left after {T_WAIT:.0f} fs with absorber: {survivor:.5f}")
print(f"Mean stretch at return: {x_return:.4f} nm")
print(f"Probability beyond 0.1 nm at return: {p_far:.1e}")
print(f"Population of five highest bound levels: {top_five:.4f}")
print(f"Most populated bound level: n = {np.argmax(populations)}")
print(f"Energy gain: {gain:.4f} eV")
print(f"Mean energy on return: {gain + level_e[0]:.4f} eV")
print(f"rms slope of Ve-Vg: {np.sqrt(slope_sq):.2f} eV/nm")
print(f"Gain at 0.1 fs: {gain_short:.6f} eV; law: {law_short:.6f} eV")
print(f"Short-time law at tau: {slope_sq * TAU**2 / (2 * M_H):.3f} eV")
print(f"Mean kinetic energy of released H: {released_e:.3f} eV")
print(f"Classical s_c: {s_c:.4f}; gamma: {gamma:.4f} 1/fs")
print(f"Classical threshold: {t_c:.3f} fs at {x_c:.4f} nm")
print(f"Quantum P = 1/2 at: {t_half:.3f} fs")
print(f"Initial position spread: {x_sd:.5f} nm")
print(f"Initial velocity spread: {p_sd / M_H:.5f} nm/fs")
print(f"P of classical ensemble: {p_classical:.4f}")
for t in (2, 3, 4, 5, 6, 8):
    print(f"P at residence time {t} fs: {curve[10 * t]:.5f}")
print(f"Average P, mean lifetime {TAU:.1f} fs: {avg_same:.4f}")
print(f"Sharp-threshold estimate, same: {np.exp(-t_c / TAU):.4f}")
print(f"Average P, mean lifetime 1 fs: {avg_one:.4f}")
print(f"Sharp-threshold estimate, 1 fs: {np.exp(-t_c):.4f}")
print(f"P at fixed residence time 1 fs: {p_one:.0e}")
print(f"P with D = {D_LOW:.1f} eV, same frequency: {p_low_d:.4f}")
print(f"P with A 20% lower: {p_soft:.4f}; 20% higher: {p_hard:.4f}")
print(f"P with free-Si recoil (28 u): {p_recoil:.4f}")
print(f"P from level 1: {p_start[1]:.4f}")
print(f"Level 1/level 0 population, {TEMP:.0f} K: {boltz[1]:.2e}")
print(f"Thermal shift of P at {TEMP:.0f} K: {p_thermal - p_main:.1e}")
print(f"P with {FIELD_MV_CM:.0f} MV/cm on charge e: {p_field:.4f}")
print(f"Exit time to 0.3 nm: {t_exit:.1f} fs")
print(f"Energy loss for {T_RELAX:.0f} fs relaxation: {e_loss:.4f} eV")
print(f"P after that energy loss: {p_relax:.4f}")
print("PASS")
```

Printed output:

```
Hydrogen mass: 1.6735e-27 kg
Morse depth D: 3.0 eV; a = b: 17.0 1/nm
Repulsion A: 4.0 eV; residence time: 3.5 fs
Harmonic quantum: 0.2682 eV
Level 0 energy: -2.8674 eV
0-1 transition: 0.2562 eV
Parameter lambda: 22.373
Bound levels: 22; highest: -0.00457 eV
Largest level error vs matrix: 8.3e-15 eV
Grid spacing: 0.0030 nm; time step: 0.010 fs
P by bound projection: 0.22318
P by continuum sum: 0.22318
Error ratio, dt 0.1 to 0.05 fs: 3.999
P shift, half time step: 4.8e-07
P shift, finer grid (1024 points): -4.3e-14
Bound probability 1-P: 0.77682
Norm left after 1500 fs with absorber: 0.77750
Mean stretch at return: 0.0374 nm
Probability beyond 0.1 nm at return: 3.9e-11
Population of five highest bound levels: 0.0722
Most populated bound level: n = 10
Energy gain: 2.3542 eV
Mean energy on return: -0.5132 eV
rms slope of Ve-Vg: 66.75 eV/nm
Gain at 0.1 fs: 0.002133 eV; law: 0.002133 eV
Short-time law at tau: 2.612 eV
Mean kinetic energy of released H: 0.486 eV
Classical s_c: 0.4648; gamma: 0.2352 1/fs
Classical threshold: 3.962 fs at 0.0451 nm
Quantum P = 1/2 at: 4.000 fs
Initial position spread: 0.00894 nm
Initial velocity spread: 0.00354 nm/fs
P of classical ensemble: 0.2279
P at residence time 2 fs: 0.00085
P at residence time 3 fs: 0.06239
P at residence time 4 fs: 0.50017
P at residence time 5 fs: 0.92527
P at residence time 6 fs: 0.99653
P at residence time 8 fs: 1.00000
Average P, mean lifetime 3.5 fs: 0.3235
Sharp-threshold estimate, same: 0.3224
Average P, mean lifetime 1 fs: 0.0225
Sharp-threshold estimate, 1 fs: 0.0190
P at fixed residence time 1 fs: 4e-07
P with D = 2.6 eV, same frequency: 0.3877
P with A 20% lower: 0.0370; 20% higher: 0.6047
P with free-Si recoil (28 u): 0.2540
P from level 1: 0.4255
Level 1/level 0 population, 400 K: 5.92e-04
Thermal shift of P at 400 K: 1.2e-04
P with 5 MV/cm on charge e: 0.2378
Exit time to 0.3 nm: 20.1 fs
Energy loss for 1000 fs relaxation: 0.0700 eV
P after that energy loss: 0.1979
PASS
```
